# The Volume Deformation Potential of GaAs from Its Pressure Coefficient: test program

```python
"""
Result under test: the volume deformation potential of a direct gap E is
    a = dE/d(ln V) = -B * dE/dP,
about -8 eV for GaAs with dE/dP = 0.11 eV/GPa and B = 75 GPa.
V: volume, P: pressure (positive in compression), B: bulk modulus.
Stress and strain are positive in tension. C11, C12, C44: cubic elastic
constants. b: shear deformation potential of the valence top.
Also tested: the sign in a bonding model, the bias of an average pressure
slope, and the stress and temperature shifts of a (001) layer.
Energies in eV, stresses in GPa, unless a name says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# Given inputs
slope = 0.11             # dE/dP, eV/GPa
bulk = 75.0              # GPa

# Rough typical values for GaAs
C11, C44 = 119.0, 59.0   # GPa
C12 = (3 * bulk - C11) / 2   # makes the elastic constants agree with B
bulk_prime = 4.5         # dB/dP
b_shear = -2.0           # eV
spin_orbit = 0.34        # eV
expansion = 6e-6         # linear thermal expansion, 1/K
gap_slope_T = -0.45e-3   # total dE/dT near room temperature, eV/K

# Chosen conditions
layer_stress = 0.1       # magnitude of in-plane stress, GPa
temperature_rise = 60.0  # K

a_volume = -bulk * slope


def strain_from_stress(stress):
    """Solve the cubic elastic equations for the 3x3 strain tensor."""
    stiffness = np.zeros((6, 6))
    stiffness[:3, :3] = C12
    stiffness[range(3), range(3)] = C11
    stiffness[range(3, 6), range(3, 6)] = C44
    voigt = [stress[0, 0], stress[1, 1], stress[2, 2],
             stress[1, 2], stress[0, 2], stress[0, 1]]
    e = np.linalg.solve(stiffness, voigt)
    return np.array([[e[0], e[5] / 2, e[4] / 2],
                     [e[5] / 2, e[1], e[3] / 2],
                     [e[4] / 2, e[3] / 2, e[2]]])


# Test: gap change divided by log volume change of the deformed crystal
small_pressure = 1e-3
strain = strain_from_stress(-small_pressure * np.eye(3))
log_volume = np.log(np.linalg.det(np.eye(3) + strain))
a_from_definition = slope * small_pressure / log_volume
assert abs(a_from_definition / a_volume - 1) < 1e-4

# Test: trace of strain for a general stress, including shear
general_stress = np.array([[0.2, 0.07, -0.04],
                           [0.07, -0.5, 0.11],
                           [-0.04, 0.11, 0.1]])
trace_general = np.trace(strain_from_stress(general_stress))
assert abs(trace_general - np.trace(general_stress) / (3 * bulk)) < 1e-12

# Bonding model with round parameters: hopping varies as distance**-2
s_mean, s_half, s_hop = -5.5, 3.0, 6.5
p_mean, p_half, p_hop = 2.3, 1.3, 2.0


def model_edges(volume_ratio):
    """Antibonding s level and bonding p level by diagonalization."""
    scale = volume_ratio ** (-2 / 3)
    s_matrix = np.array([[s_mean + s_half, s_hop * scale],
                         [s_hop * scale, s_mean - s_half]])
    p_matrix = np.array([[p_mean + p_half, p_hop * scale],
                         [p_hop * scale, p_mean - p_half]])
    return np.linalg.eigvalsh(s_matrix)[1], np.linalg.eigvalsh(p_matrix)[0]


def model_gap(volume_ratio):
    conduction, valence = model_edges(volume_ratio)
    return conduction - valence


def crystal_energy(v):
    """Model energy per equilibrium volume, in GPa; minimum at v = 1."""
    return 75.0 * (0.5 / v**2 - 1 / v)


def model_pressure(v, h=1e-4):
    return -(crystal_energy(v + h) - crystal_energy(v - h)) / (2 * h)


def volume_at(pressure):
    return brentq(lambda v: model_pressure(v) - pressure, 0.9, 1.1,
                  xtol=1e-13)


dp = 0.1
model_slope = (model_gap(volume_at(dp)) - model_gap(volume_at(-dp))) / (2 * dp)
h = 1e-3
model_bulk = (crystal_energy(1 + h) - 2 * crystal_energy(1)
              + crystal_energy(1 - h)) / h**2
a_model_pressure = -model_bulk * model_slope
a_model_formula = -(2 / 3) * (s_hop**2 / np.hypot(s_half, s_hop)
                              + p_hop**2 / np.hypot(p_half, p_hop))
assert abs(a_model_pressure / a_model_formula - 1) < 5e-4
edges_compressed, edges_free = model_edges(0.99), model_edges(1.0)
conduction_move = edges_compressed[0] - edges_free[0]
valence_move = edges_compressed[1] - edges_free[1]
assert conduction_move > 0 and valence_move < 0

# Range of the estimate allowed by rounding of the two inputs
corners = [-(bulk + db) * (slope + ds)
           for db in (-0.5, 0.5) for ds in (-0.005, 0.005)]
assert min(corners) < -8.0 < max(corners)


def slope_ratio(pressure):
    """Average slope from zero to pressure, over the initial slope."""
    x = bulk_prime * pressure / bulk
    return np.log1p(x) / x


# Test: integrate the compression with a pressure-dependent bulk modulus
for pressure in (1.0, 5.0):
    log_v = -quad(lambda p: 1 / (bulk + bulk_prime * p), 0, pressure)[0]
    average_slope = a_volume * log_v / pressure
    assert abs(average_slope / slope - slope_ratio(pressure)) < 1e-10

# Valence top: three p orbitals times spin, with spin-orbit coupling
r = 1 / np.sqrt(2)
Lx = r * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
Ly = r * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
Lz = np.diag([1, 0, -1]).astype(complex)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1]).astype(complex)]


def valence_top_shift(strain_tensor):
    """Shear shift of the highest valence level, from diagonalization."""
    H = np.zeros((6, 6), complex)
    for i, L in enumerate((Lx, Ly, Lz)):
        H += spin_orbit / 3 * np.kron(L, pauli[i])
        shear_part = L @ L - 2 / 3 * np.eye(3)
        H += -3 * b_shear * strain_tensor[i, i] * np.kron(shear_part, np.eye(2))
    return np.linalg.eigvalsh(H)[-1] - spin_orbit / 3


shifts = {}
for name, sigma in (("compression", -layer_stress), ("tension", layer_stress)):
    stress = np.diag([sigma, sigma, 0.0])
    eps = strain_from_stress(stress)
    volume_part = a_volume * np.trace(eps)
    top = valence_top_shift(eps)
    shifts[name] = (volume_part, top, volume_part - top, eps)
    assert abs(volume_part + np.trace(stress) / 3 * slope) < 1e-12
    assert abs(eps[2, 2] - eps[0, 0] + sigma / (C11 - C12)) < 1e-12

shear_formula = abs(b_shear) * layer_stress / (C11 - C12)
# The heavy-hole edge does not mix with the split-off band
assert abs(shifts["compression"][1] - shear_formula) < 1e-10
# The light-hole edge mixes with it; the remainder is second order
mixing = shifts["tension"][1] - shear_formula
assert abs(mixing / (2 * shear_formula**2 / spin_orbit) - 1) < 0.05

# Thermal expansion part, from the volume of the heated crystal
expansion_slope = 3 * expansion * a_volume
heated_volume = (1 + expansion * temperature_rise) ** 3
expansion_shift = a_volume * np.log(heated_volume)
assert abs(expansion_shift / (expansion_slope * temperature_rise) - 1) < 1e-3
total_T_shift = gap_slope_T * temperature_rise

print(f"Given gap pressure coefficient: {slope:.2f} eV/GPa")
print(f"Given bulk modulus: {bulk:.0f} GPa")
print(f"Volume deformation potential a: {a_volume:.2f} eV")
print(f"The same in atomic units: {a_volume / HARTREE_EV:.3f} hartree")
print(f"a from deformed-crystal volume: {a_from_definition:.3f} eV")
print(f"Derivative by linear strain, 3a: {3 * a_volume:.2f} eV")
print(f"Rounding range of a: {min(corners):.2f} to {max(corners):.2f} eV")
print(f"Linear volume strain at 1 GPa: {-100 / bulk:.2f} %")
print(f"Linear length strain at 1 GPa: {-100 / (3 * bulk):.2f} %")
print(f"Model s mean, half difference, hopping: {s_mean}, {s_half}, {s_hop} eV")
print(f"Model p mean, half difference, hopping: {p_mean}, {p_half}, {p_hop} eV")
print(f"Model gap at zero pressure: {model_gap(1.0):.3f} eV")
print(f"Model bulk modulus: {model_bulk:.2f} GPa")
print(f"Model gap pressure slope: {model_slope:.4f} eV/GPa")
print(f"Model a from pressure: {a_model_pressure:.3f} eV")
print(f"Model a from bonding formula: {a_model_formula:.3f} eV")
print(f"Model conduction move, 1% less volume: {1e3*conduction_move:.1f} meV")
print(f"Model valence move, 1% less volume: {1e3*valence_move:.1f} meV")
print(f"Rough pressure derivative of B: {bulk_prime:.1f} (no unit)")
for pressure in (1.0, 5.0):
    ratio = slope_ratio(pressure)
    print(f"Average/initial slope to {pressure:.0f} GPa: {ratio:.3f} (no unit)")
    print(f"a if 0.11 were that average: {a_volume / ratio:.2f} eV")
print(f"Rough C11, chosen C12, rough C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Rough shear potential b: {b_shear:.1f} eV")
print(f"Rough spin-orbit splitting: {spin_orbit:.2f} eV")
print(f"In-plane stress magnitude: {layer_stress:.1f} GPa")
for name, (volume_part, top, total, eps) in shifts.items():
    print(f"{name}: in-plane strain {100 * eps[0, 0]:.4f} %")
    print(f"{name}: out-of-plane strain {100 * eps[2, 2]:.4f} %")
    print(f"{name}: trace of strain {100 * np.trace(eps):.4f} %")
    print(f"{name}: volume part of gap shift {1e3 * volume_part:.2f} meV")
    print(f"{name}: shear rise of valence top {1e3 * top:.2f} meV")
    print(f"{name}: total gap shift {1e3 * total:.2f} meV")
print(f"Split-off mixing in tension: {1e3 * mixing:.3f} meV")
print(f"Rough linear expansion coefficient: {expansion:.0e} 1/K")
print(f"Rough total gap temperature slope: {1e3 * gap_slope_T:.2f} meV/K")
print(f"Expansion part of that slope: {1e3 * expansion_slope:.3f} meV/K")
print(f"Fixed-volume remainder: {1e3*(gap_slope_T-expansion_slope):.2f} meV/K")
print(f"Expansion share of slope: {100*expansion_slope/gap_slope_T:.0f} %")
print(f"Temperature rise: {temperature_rise:.0f} K")
print(f"Expansion gap shift for this rise: {1e3 * expansion_shift:.1f} meV")
print(f"Total gap shift for this rise: {1e3 * total_T_shift:.0f} meV")
print("verified")
```

It prints:

```
Given gap pressure coefficient: 0.11 eV/GPa
Given bulk modulus: 75 GPa
Volume deformation potential a: -8.25 eV
The same in atomic units: -0.303 hartree
a from deformed-crystal volume: -8.250 eV
Derivative by linear strain, 3a: -24.75 eV
Rounding range of a: -8.68 to -7.82 eV
Linear volume strain at 1 GPa: -1.33 %
Linear length strain at 1 GPa: -0.44 %
Model s mean, half difference, hopping: -5.5, 3.0, 6.5 eV
Model p mean, half difference, hopping: 2.3, 1.3, 2.0 eV
Model gap at zero pressure: 1.744 eV
Model bulk modulus: 75.00 GPa
Model gap pressure slope: 0.0674 eV/GPa
Model a from pressure: -5.052 eV
Model a from bonding formula: -5.052 eV
Model conduction move, 1% less volume: 39.7 meV
Model valence move, 1% less volume: -11.3 meV
Rough pressure derivative of B: 4.5 (no unit)
Average/initial slope to 1 GPa: 0.971 (no unit)
a if 0.11 were that average: -8.50 eV
Average/initial slope to 5 GPa: 0.875 (no unit)
a if 0.11 were that average: -9.43 eV
Rough C11, chosen C12, rough C44: 119, 53, 59 GPa
Rough shear potential b: -2.0 eV
Rough spin-orbit splitting: 0.34 eV
In-plane stress magnitude: 0.1 GPa
compression: in-plane strain -0.0801 %
compression: out-of-plane strain 0.0714 %
compression: trace of strain -0.0889 %
compression: volume part of gap shift 7.33 meV
compression: shear rise of valence top 3.03 meV
compression: total gap shift 4.30 meV
tension: in-plane strain 0.0801 %
tension: out-of-plane strain -0.0714 %
tension: trace of strain 0.0889 %
tension: volume part of gap shift -7.33 meV
tension: shear rise of valence top 3.08 meV
tension: total gap shift -10.42 meV
Split-off mixing in tension: 0.054 meV
Rough linear expansion coefficient: 6e-06 1/K
Rough total gap temperature slope: -0.45 meV/K
Expansion part of that slope: -0.148 meV/K
Fixed-volume remainder: -0.30 meV/K
Expansion share of slope: 33 %
Temperature rise: 60 K
Expansion gap shift for this rise: -8.9 meV
Total gap shift for this rise: -27 meV
verified
```
